# Why the dc Kubo conductance ignores the choice of cross sections: a program that tests the result

```python
"""
Result under test: for a phase-coherent wire between infinite leads the dc Kubo
conductance  G_mn = 2 pi hbar e^2 Tr[J_m delta(E-H) J_n delta(E-H)]
does not depend on the complete cross sections m, n and equals (2e^2/h) T(E).

Symbols: H Hamiltonian (eV); Q_m number operator to the right of cut m;
J_m = (i/hbar)[H, Q_m] particle current (the code stores hbar*J_m in eV);
A = i(G_ret - G_ret^dagger) = 2 pi delta(E-H) in 1/eV; T transmission;
eta imaginary part of the energy. Conductances g are in units of 2e^2/h,
so that g_mn = (1/2) Tr[(hbar J_m) A (hbar J_n) A].
Cut m lies between slices m and m+1.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

HOP = 1.0                                   # hopping, eV
HBAR_EVS = const.hbar / const.e             # eV s
G0 = 2 * const.e**2 / const.h               # S


def lead_self_energy(transverse, energy, eta=0.0):
    """Retarded self-energy of a clean semi-infinite lead."""
    levels, modes = np.linalg.eigh(transverse)
    c = (levels - energy - 1j * eta) / (2 * HOP)
    root = np.sqrt(c * c - 1 + 0j)
    one, two = c + root, c - root
    propagating = np.abs(np.abs(one) - np.abs(two)) < 1e-12
    outgoing = np.where(one.imag > 0, one, two)
    decaying = np.where(np.abs(one) < np.abs(two), one, two)
    factor = np.where(propagating, outgoing, decaying)
    return -HOP * (modes * factor) @ modes.conj().T


def retarded(H, transverse, energy, eta=0.0):
    w = len(transverse)
    sigma = lead_self_energy(transverse, energy, eta)
    M = (energy + 1j * eta) * np.eye(len(H)) - H.astype(complex)
    M[:w, :w] -= sigma
    M[-w:, -w:] -= sigma
    return np.linalg.inv(M)


def spectral(green):
    return 1j * (green - green.conj().T)


def transmission(green, transverse, energy):
    w = len(transverse)
    gamma = spectral(lead_self_energy(transverse, energy))
    block = green[-w:, :w]
    return np.trace(gamma @ block @ gamma @ block.conj().T).real


def section_current(H, width, cut):
    right = (np.arange(len(H)) // width > cut).astype(float)
    return 1j * (H * right[None, :] - right[:, None] * H)


def kubo_map(currents_m, A, currents_n):
    X = np.array([(J @ A).ravel() for J in currents_m])
    Y = np.array([(J @ A).T.ravel() for J in currents_n])
    return 0.5 * (X @ Y.T).real


def thermal_average(function, mu, kT, reach, points):
    x = np.linspace(-reach, reach, points)
    weight = expit(x) * expit(-x)
    values = np.array([function(mu + kT * s) for s in x])
    return np.sum(weight * values) / np.sum(weight)


# ---------------------------------------------------------------- strip test
# Three sites wide, with local disorder, second-slice hopping and hopping phases.
# The phases break time reversal but don't represent a real magnetic field,
# which would also give the second-slice hops a phase.
rng = np.random.default_rng(11)
w3, long_slices, centre = 3, 240, 120
strip_trans = -HOP * (np.eye(3, k=1) + np.eye(3, k=-1))
H_long = np.zeros((w3 * long_slices, w3 * long_slices), complex)
for s in range(long_slices):
    here = slice(w3 * s, w3 * s + w3)
    H_long[here, here] = strip_trans
    inside = abs(s - centre) <= 4
    if inside:
        H_long[here, here] += np.diag(rng.uniform(-0.6, 0.6, w3))
    if s + 1 < long_slices:
        nxt = slice(w3 * (s + 1), w3 * (s + 2))
        phase = np.exp(1j * 0.7 * np.arange(w3)) if inside else np.ones(w3)
        H_long[here, nxt] = -HOP * np.diag(phase)
        H_long[nxt, here] = H_long[here, nxt].conj().T
    if inside and abs(s + 2 - centre) <= 4:
        far = slice(w3 * (s + 2), w3 * (s + 3))
        H_long[here, far] = -0.3 * HOP * np.eye(w3)
        H_long[far, here] = -0.3 * HOP * np.eye(w3)
first, last = centre - 10, centre + 11
H_strip = H_long[w3 * first:w3 * last, w3 * first:w3 * last]
mu_strip, kT_strip = 0.0, 0.08
green_strip = retarded(H_strip, strip_trans, mu_strip)
A_strip = spectral(green_strip)
T_strip = transmission(green_strip, strip_trans, mu_strip)
strip_J = [section_current(H_strip, w3, m) for m in range(last - first - 1)]
strip_map = kubo_map(strip_J, A_strip, strip_J)
strip_error = np.max(np.abs(strip_map - T_strip))
assert strip_error < 1e-8

# Off-shell identity: A(E)(J_m-J_n)A(E') = i(E-E') A(E) P A(E').
energy_2 = 0.2
A_other = spectral(retarded(H_strip, strip_trans, energy_2))
slice_of = np.arange(len(H_strip)) // w3
slab = np.diag(((slice_of > 4) & (slice_of <= 15)).astype(float))
difference = strip_J[4] - strip_J[15]
off_shell = A_strip @ difference @ A_other
predicted = 1j * (mu_strip - energy_2) * A_strip @ slab @ A_other
on_shell = np.max(np.abs(A_strip @ difference @ A_strip))
assert np.max(np.abs(off_shell - predicted)) < 1e-8
assert np.max(np.abs(off_shell)) > 1e-2
assert on_shell < 1e-8

# Current operator that forgets the second-slice hopping.
near_bond = np.abs(slice_of[:, None] - slice_of[None, :]) <= 1
short_J = [J * near_bond for J in strip_J]
short_map = kubo_map(short_J, A_strip, short_J)
assert np.ptp(short_map) > 0.01 * T_strip

# Full time-dependent linear response to a voltage step, no delta functions.
levels, U = np.linalg.eigh(H_long)
occ = expit(-(levels - mu_strip) / kT_strip)
gap = levels[:, None] - levels[None, :]
np.fill_diagonal(gap, 1.0)
occ_ratio = (occ[None, :] - occ[:, None]) / gap
times = np.linspace(30, 110, 81)            # units hbar/eV
hann = np.sin(np.pi * (times - 30) / 80)**2
hann /= hann.sum()
phases = np.exp(-1j * np.outer(times, levels))
test_cuts = [centre - 7, centre, centre + 7]
J_eig = [U.conj().T @ section_current(H_long, w3, m) @ U for m in test_cuts]
plateau = np.zeros((3, 3))
for col, n in enumerate(test_cuts):
    U_right = U[w3 * (n + 1):, :]
    step = -(U_right.conj().T @ U_right)    # perturbation -Q_n for eV = 1
    for row in range(3):
        M = J_eig[row].T * step * occ_ratio
        signal = np.sum((phases @ M) * phases.conj(), axis=1) - M.sum()
        plateau[row, col] = 2 * np.pi * np.sum(hann * signal.real)
T_strip_thermal = thermal_average(
    lambda E: transmission(retarded(H_strip, strip_trans, E), strip_trans, E),
    mu_strip, kT_strip, 14, 141)
# Tolerance: residual transients of the finite observation window.
assert np.max(np.abs(plateau / T_strip_thermal - 1)) < 0.01

# Clean single channel with uniform broadening: exponential loss of current.
chain = -HOP * (np.eye(40, k=1) + np.eye(40, k=-1))
one_site = np.zeros((1, 1))
E_chain, eta_chain = -0.5, 0.005
A_chain = spectral(retarded(chain, one_site, E_chain, eta_chain))
chain_J = [section_current(chain, 1, m) for m in (5, 10, 30)]
chain_map = kubo_map(chain_J, A_chain, chain_J)
chain_ratio = chain_map[0, 2] / chain_map[0, 1]
hbar_v = 2 * HOP * np.sqrt(1 - (E_chain / (2 * HOP))**2)
chain_law = np.exp(-2 * eta_chain * 20 / hbar_v)
assert abs(chain_ratio / chain_law - 1) < 1e-3

# ------------------------------------------------------------- worked example
spacing_nm, side, rough_slices, clean_slices = 0.25, 4, 20, 2
disorder_width, E_F, bias = 2.0, 0.5, 1e-3  # eV, eV, V
width = side**2
n_slices = rough_slices + 2 * clean_slices
line = -HOP * (np.eye(side, k=1) + np.eye(side, k=-1))
trans = np.kron(line, np.eye(side)) + np.kron(np.eye(side), line)
hop_slices = np.eye(n_slices, k=1) + np.eye(n_slices, k=-1)
H_clean = (np.kron(np.eye(n_slices), trans)
           - HOP * np.kron(hop_slices, np.eye(width)))


def disordered_wire(generator):
    onsite = np.zeros((n_slices, width))
    onsite[clean_slices:-clean_slices] = disorder_width * (
        generator.random((rough_slices, width)) - 0.5)
    return H_clean + np.diag(onsite.ravel())


rng = np.random.default_rng(2024)
H = disordered_wire(rng)
sub = np.linalg.eigvalsh(trans)
channels = int(np.sum(np.abs(E_F - sub) < 2 * HOP))
filling = 2 * np.mean(np.arccos(np.clip((sub - E_F) / (2 * HOP), -1, 1))) / np.pi
green = retarded(H, trans, E_F)
A = spectral(green)
T = transmission(green, trans, E_F)
cuts = range(n_slices - 1)
J = [section_current(H, width, m) for m in cuts]
g_map = kubo_map(J, A, J)
map_error = np.max(np.abs(g_map - T))
assert map_error < 1e-8
green_clean = retarded(H_clean, trans, E_F)
assert abs(transmission(green_clean, trans, E_F) - channels) < 1e-8

# Current through half of each section, driven across one complete section.
half = (np.arange(len(H)) % width) < width // 2
half_J = [K * half[:, None] * half[None, :] for K in J]
half_g = kubo_map(half_J, A, [J[0]])[:, 0]
assert np.ptp(half_g) > 0.01 * T

# Closed wire: discrete levels, conductance vanishes as eta squared.
E_closed, U_closed = np.linalg.eigh(H)
nearest = np.min(np.abs(E_closed - E_F))
closed = []
mid = n_slices // 2 - 1
for eta in (1e-6, 1e-7):
    lorentz = 2 * eta / ((E_F - E_closed)**2 + eta**2)
    A_closed = (U_closed * lorentz) @ U_closed.T
    closed.append(kubo_map([J[mid]], A_closed, [J[mid]])[0, 0])
assert closed[0] < 1e-2 and abs(closed[0] / closed[1] - 100) < 1

# Uniform broadening from rough scattering times.
ends = [J[0], J[mid], J[-1]]


def broadened(eta):
    return kubo_map(ends, spectral(retarded(H, trans, E_F, eta)), ends)


tau_warm, tau_cold = 25e-15, 10e-12         # s, rough values
eta_warm, eta_cold = HBAR_EVS / (2 * tau_warm), HBAR_EVS / (2 * tau_cold)
warm, cold, cold_2 = (broadened(x) for x in (eta_warm, eta_cold, 2 * eta_cold))
loss_ratio = (T - cold_2[0, 2]) / (T - cold[0, 2])
assert warm[0, 2] < warm[1, 1] and warm[0, 2] < T
assert abs(loss_ratio - 2) < 0.1

# Disorder average: true average against bubble of the averaged Green function.
samples = 100
green_sum, T_samples = np.zeros_like(green), []
for _ in range(samples):
    g_one = retarded(disordered_wire(rng), trans, E_F)
    green_sum += g_one
    T_samples.append(transmission(g_one, trans, E_F))
T_mean = np.mean(T_samples)
T_sem = np.std(T_samples, ddof=1) / np.sqrt(samples)
bubble = kubo_map(ends, spectral(green_sum / samples), ends)
assert bubble[0, 2] < 0.7 * T_mean and bubble[1, 1] > 1.2 * bubble[0, 2]


# Other neglected effects.
def T_of(E):
    return transmission(retarded(H, trans, E), trans, E)


kT_300 = const.k * 300 / const.e
T_300 = thermal_average(T_of, E_F, kT_300, 9, 37)
T_bias = (T_of(E_F - bias / 2) + 4 * T + T_of(E_F + bias / 2)) / 6
inner = slice(width * clean_slices, width * (n_slices - clean_slices))
dos = 2 * np.sum(np.diag(A).real[inner]) / (2 * np.pi)
frequency = 5e9
storage = 2 * np.pi * frequency * const.e * dos / (G0 * T)

print("STRIP WITH BROKEN TIME REVERSAL (3 sites wide, hopping 1 eV)")
print(f"Transmission at E = {mu_strip:.1f} eV: {T_strip:.6f}")
print(f"Largest |g_mn - T|, all section pairs: {strip_error:.1e}")
print(f"Largest on-shell element of A(J_m-J_n)A: {on_shell:.1e}")
print(f"Same, energies {mu_strip:.1f} and {energy_2:.1f} eV: "
      f"{np.max(np.abs(off_shell)):.3f}")
print(f"g without long-hop current: {short_map.min():.4f} to {short_map.max():.4f}")
print(f"Thermal transmission, kT = {kT_strip:.2f} eV: {T_strip_thermal:.5f}")
print(f"Voltage-step plateaus, 9 pairs: {plateau.min():.5f} to {plateau.max():.5f}")
print("CLEAN CHAIN WITH BROADENING")
print(f"eta: {eta_chain:.3f} eV; E: {E_chain:.1f} eV; added distance: 20 sites")
print(f"g ratio computed: {chain_ratio:.5f}; exponential law: {chain_law:.5f}")
print("WORKED EXAMPLE: MODEL NANOWIRE")
print(f"Lattice spacing: {spacing_nm:.2f} nm; hopping: {HOP:.1f} eV")
print(f"Side: {side * spacing_nm:.2f} nm; disordered length: "
      f"{rough_slices * spacing_nm:.2f} nm")
print(f"Full width of site-energy disorder: {disorder_width:.1f} eV")
print(f"Fermi energy from band centre: {E_F:.1f} eV")
print(f"Electrons per site, clean wire: {filling:.3f}; open channels: {channels}")
print(f"Transmission T: {T:.8f}")
for m, n in ((0, n_slices - 2), (0, 0), (mid, mid), (5, 17)):
    print(f"g for cuts {m:2d},{n:2d}: {g_map[m, n]:.8f} (2e2/h)")
print(f"Largest |g_mn - T|, {len(J)**2} pairs: {map_error:.1e}")
print(f"Conductance quantum 2e2/h: {G0 * 1e6:.4f} uS")
print(f"Conductance: {G0 * T * 1e6:.2f} uS; resistance: {1e-3 / (G0 * T):.4f} kOhm")
print(f"Current at {bias * 1e3:.0f} mV: {G0 * T * bias * 1e6:.4f} uA")
print("WHERE INDEPENDENCE FAILS (g in 2e2/h)")
print(f"Half sections: {half_g.min():.4f} to {half_g.max():.4f}")
print(f"Closed wire, eta 1e-6 eV: {closed[0]:.2e}; eta 1e-7 eV: {closed[1]:.2e}")
print(f"Closed wire, distance to nearest level: {nearest * 1e3:.3f} meV")
print(f"Rough warm scattering time: {tau_warm * 1e15:.0f} fs; "
      f"eta: {eta_warm * 1e3:.2f} meV")
print(f"Warm g, both cuts mid-wire: {warm[1, 1]:.4f}; opposite ends: {warm[0, 2]:.4f}")
print(f"Rough cold scattering time: {tau_cold * 1e12:.0f} ps; "
      f"eta: {eta_cold * 1e3:.4f} meV")
print(f"Cold g, both cuts mid-wire: {cold[1, 1]:.5f}; opposite ends: {cold[0, 2]:.5f}")
print(f"End-to-end loss ratio when cold eta doubles: {loss_ratio:.4f}")
print(f"Average transmission, {samples} samples: {T_mean:.3f} +- {T_sem:.3f}")
print(f"Averaged bubble, both cuts mid-wire: {bubble[1, 1]:.3f}")
print(f"Averaged bubble, opposite ends: {bubble[0, 2]:.3f}")
print("OTHER NEGLECTED EFFECTS")
print(f"Thermal energy at 300 K: {kT_300 * 1e3:.2f} meV")
print(f"Thermally smeared T: {T_300:.4f}; change: {100 * (T_300 / T - 1):.2f} %")
print(f"Change of mean T over the bias window: {100 * (T_bias / T - 1):.1e} %")
print(f"Density of states, disordered part: {dos:.1f} per eV")
print(f"Unscreened charging/dc current at {frequency / 1e9:.0f} GHz: {storage:.1e}")
print("all assertions hold")
```

Running it gives:

```
STRIP WITH BROKEN TIME REVERSAL (3 sites wide, hopping 1 eV)
Transmission at E = 0.0 eV: 2.005037
Largest |g_mn - T|, all section pairs: 1.8e-15
Largest on-shell element of A(J_m-J_n)A: 2.1e-15
Same, energies 0.0 and 0.2 eV: 3.642
g without long-hop current: 1.7624 to 4.1748
Thermal transmission, kT = 0.08 eV: 2.00827
Voltage-step plateaus, 9 pairs: 2.00823 to 2.00832
CLEAN CHAIN WITH BROADENING
eta: 0.005 eV; E: -0.5 eV; added distance: 20 sites
g ratio computed: 0.90187; exponential law: 0.90187
WORKED EXAMPLE: MODEL NANOWIRE
Lattice spacing: 0.25 nm; hopping: 1.0 eV
Side: 1.00 nm; disordered length: 5.00 nm
Full width of site-energy disorder: 2.0 eV
Fermi energy from band centre: 0.5 eV
Electrons per site, clean wire: 1.156; open channels: 12
Transmission T: 3.73285961
g for cuts  0,22: 3.73285961 (2e2/h)
g for cuts  0, 0: 3.73285961 (2e2/h)
g for cuts 11,11: 3.73285961 (2e2/h)
g for cuts  5,17: 3.73285961 (2e2/h)
Largest |g_mn - T|, 529 pairs: 1.2e-14
Conductance quantum 2e2/h: 77.4809 uS
Conductance: 289.23 uS; resistance: 3.4575 kOhm
Current at 1 mV: 0.2892 uA
WHERE INDEPENDENCE FAILS (g in 2e2/h)
Half sections: 1.5635 to 2.0994
Closed wire, eta 1e-6 eV: 4.48e-07; eta 1e-7 eV: 4.48e-09
Closed wire, distance to nearest level: 1.397 meV
Rough warm scattering time: 25 fs; eta: 13.16 meV
Warm g, both cuts mid-wire: 4.4876; opposite ends: 2.2458
Rough cold scattering time: 10 ps; eta: 0.0329 meV
Cold g, both cuts mid-wire: 3.73495; opposite ends: 3.72778
End-to-end loss ratio when cold eta doubles: 1.9982
Average transmission, 100 samples: 3.761 +- 0.043
Averaged bubble, both cuts mid-wire: 11.458
Averaged bubble, opposite ends: 0.275
OTHER NEGLECTED EFFECTS
Thermal energy at 300 K: 25.85 meV
Thermally smeared T: 3.7208; change: -0.32 %
Change of mean T over the bias window: -3.0e-04 %
Density of states, disordered part: 104.9 per eV
Unscreened charging/dc current at 5 GHz: 1.8e-03
all assertions hold
```
